\section*{Heat released beyond a high-field region}

\textbf{Model and conventions.} Carriers move in the $+x$ direction, from source to drain, in steady state. The field region is $0<x<L$ and the drain is $x>L$.
\begin{itemize}
\item $q>0$ is the magnitude of the carrier charge. The force on a carrier is $+qF$ with constant $F>0$ in the field region, and zero in the drain.
\item $I>0$ is the magnitude of the current. It is the same at every $x$, without generation or recombination.
\item $w(x)$ is the mean energy per carrier in excess of its value in equilibrium with the lattice. The lattice temperature that fixes this equilibrium value is taken as uniform.
\item The drift speed $v$ and the energy relaxation time $\tau_e$ are constants, equal in both regions. A carrier gives energy to the lattice at the rate $w/\tau_e$.
\item Excess energy is carried by drift alone: electronic heat conduction and pressure work are left out.
\item Carriers enter in equilibrium, $w(0)=0$, and the drain extends to $x\to\infty$.
\end{itemize}

\subsection*{Problem 1. Energy balance}
Find the equation for $w(x)$ in each region, and the heat $P'(x)$ given to the lattice per unit length.

\textbf{Solution.} The current fixes the number of carriers per unit length, $N=I/(qv)$. Each loses energy at the rate $w/\tau_e$, so
\begin{equation}
P'(x)=\frac{N w}{\tau_e}=\frac{I}{q}\,\frac{w(x)}{s},\qquad s=v\tau_e .
\end{equation}
The length $s$ is the distance drifted in one relaxation time.

Carriers cross any plane at the rate $I/q$ and carry the excess energy flow $(I/q)w$. In a slice $dx$ of the field region the field supplies $N\,qFv\,dx=IF\,dx$. In steady state the outflow minus the inflow equals supply minus loss:
\begin{equation}
\frac{I}{q}\,dw=IF\,dx-\frac{I}{q}\,\frac{w}{s}\,dx .
\end{equation}
Division by $(I/q)\,dx$ gives
\begin{equation}
\frac{dw}{dx}=qF-\frac{w}{s}\quad(0<x<L),\qquad
\frac{dw}{dx}=-\frac{w}{s}\quad(x>L).
\end{equation}
The force is finite, so $w$ is continuous at $x=L$.

\subsection*{Problem 2. Energy profile}
Solve for $w(x)$ and locate the greatest heat release per unit length.

\textbf{Solution.} In the field region the constant $qFs$ is a particular solution, and $e^{-x/s}$ solves the homogeneous equation. The condition $w(0)=0$ fixes the amplitude:
\begin{equation}
w(x)=qFs\left(1-e^{-x/s}\right),\qquad 0\le x\le L .
\end{equation}
In the drain, continuity at $x=L$ gives
\begin{equation}
w(x)=w(L)\,e^{-(x-L)/s},\qquad w(L)=qFs\left(1-e^{-L/s}\right).
\end{equation}
The energy rises up to $x=L$ and falls after it. Since $P'\propto w$, the heat release per unit length peaks at the boundary between field region and drain.

\subsection*{Problem 3. The drain fraction}
Find the fraction $f$ of the field power that becomes heat in the drain. Check the energy budget.

\textbf{Solution.} The field power is $IFL=IV$, where $V=FL$ is the voltage across the field region. The drain receives
\begin{equation}
P_D=\int_L^\infty P'\,dx
=\frac{I}{q}\,\frac{w(L)}{s}\int_L^\infty e^{-(x-L)/s}\,dx
=\frac{I}{q}\,w(L).
\end{equation}
This is the energy flow that enters the drain at $x=L$. Division by $IFL$ gives
\begin{equation}
\boxed{\,f=\frac{P_D}{IV}=\frac{s}{L}\left(1-e^{-L/s}\right)\,}
\end{equation}
The heat released inside the field region is
\begin{equation}
\int_0^L P'\,dx=IF\int_0^L\left(1-e^{-x/s}\right)dx
=IF\left[L-s\left(1-e^{-L/s}\right)\right]=(1-f)\,IV .
\end{equation}
The two parts add up to $IV$. At fixed $s$ and $L$ the fraction depends on neither the current nor the voltage.

\subsection*{Problem 4. Delayed release}
Rederive $f$ by following the energy supplied at one point $y$. Then find the mean position $\bar x$ of the heat release.

\textbf{Solution.} The balance is linear in $w$, so energies supplied at different points evolve independently and add. Of the energy supplied at $y$, the part $e^{-(x-y)/s}$ is still with the carriers at $x>y$. The part that passes $x=L$ is $e^{-(L-y)/s}$. The supply is uniform over $0<y<L$, hence
\begin{equation}
f=\frac1L\int_0^L e^{-(L-y)/s}\,dy=\frac{s}{L}\left(1-e^{-L/s}\right),
\end{equation}
in agreement with Problem 3.

The distance $z=x-y$ between supply and release has the probability density $e^{-z/s}/s$, whose mean is $s$. The mean supply position is $L/2$. Therefore
\begin{equation}
\bar x=\frac{1}{IV}\int_0^\infty x\,P'(x)\,dx=\frac L2+s .
\end{equation}
Relaxation at a finite rate moves the centre of the heat source towards the drain by $s$.

\subsection*{Problem 5. Short and long regions}
Bound $f$ from both sides, and find the length $L_{1/2}$ at which half the power is released in the drain.

\textbf{Solution.} Set $u=L/s$ and $t=(L-y)/L$ in the integral of Problem 4:
\begin{equation}
f(u)=\int_0^1 e^{-ut}\,dt=\frac{1-e^{-u}}{u}.
\end{equation}
For $t>0$ the integrand falls as $u$ grows, so $f$ decreases strictly with $L/s$. From $e^{-ut}\ge 1-ut$ and from $1-e^{-u}<1$ follow
\begin{equation}
1-\frac{L}{2s}\;\le\; f\;<\;\frac{s}{L}.
\end{equation}
As $L/s\to0$, $f\to1$: the carriers take all the field energy into the drain. As $L/s\to\infty$, $f\to0$, and the energy that reaches the drain tends to $qFs$ per carrier.

Setting $f=1/2$ gives $u-2=-2e^{-u}$, or
\begin{equation}
(u-2)\,e^{u-2}=-2e^{-2}.
\end{equation}
One solution is $u=0$, which was introduced by multiplying by $u$. The positive one is given by the principal branch $W_0$ of the Lambert function:
\begin{equation}
L_{1/2}=\left[2+W_0\!\left(-2e^{-2}\right)\right]s .
\end{equation}
The bracket equals 1.594. Since $f$ is strictly decreasing, this positive solution is unique.

\subsection*{Problem 6. GaN transistor}
A model GaN transistor has a high-field region of length 100~nm with a voltage of 5~V across it. The current per gate width is 1~A/mm. Take an assumed drift speed of 150~nm/ps and an assumed energy relaxation time of 0.2~ps. Find:
\begin{enumerate}
\item the drain fraction and the drain heat per gate width;
\item the excess energy of a carrier at the drain edge;
\item the mean position of the heat release;
\item the drain length that takes up $9/10$ of the drain heat;
\item the change in $f$ when $\tau_e$ is halved or doubled.
\end{enumerate}

\textbf{Solution.} The relaxation length is $s=v\tau_e=$ 30~nm.

\emph{1.} The boxed formula gives $f=$ 0.289. The field power per gate width is 5~W/mm. Of this, 1.45~W/mm is released in the drain and 3.55~W/mm in the field region. The half-release length is $L_{1/2}=$ 47.8~nm. The field region is longer than this, so less than half the power goes to the drain.

\emph{2.} Problem 3 gives $w(L)=qVf$, which is 1.45~eV per carrier.

\emph{3.} The centre of the heat source lies at $\bar x=L/2+s=$ 80~nm from the source-side edge of the field region. It is still inside that region, although the release per unit length peaks at its drain edge.

\emph{4.} The part of the drain heat released within a distance $d$ of the edge is $1-e^{-d/s}$. Setting this to $9/10$ gives $d=s\ln 10=$ 69.1~nm.

\emph{5.} With $v$ and $L$ fixed, $s$ scales with $\tau_e$:
\begin{center}
\begin{tabular}{ccc}
$\tau_e$ (ps) & $s$ (nm) & $f$ \\
\hline
0.100 & 15 & 0.150 \\
0.2 & 30 & 0.289 \\
0.400 & 60 & 0.487
\end{tabular}
\end{center}
The fraction rises with $\tau_e$, as the monotonic form in Problem 5 requires. Doubling $\tau_e$ less than doubles $f$, because the factor $1-e^{-L/s}$ falls as $s$ grows.

These numbers belong to the model with the assumed $v$ and $\tau_e$. A heat source placed where the field does its work would put all 5~W/mm in the field region and none in the drain. In this model it would overstate the heat of the field region by the factor $1/(1-f)=$ 1.41.